**1. What is being corrected.** Enthalpies $H$ are enthalpies of formation from the elements, per formula unit, at one common temperature and pressure; negative means exothermic. Let "raw" mark a density-functional value and "ref" the measured value used in the fit. For a binary oxide in which each cation $A$ of valence $q$ has $z_A$ oxygen neighbours, let

$$e_A=\frac{H_{\rm raw}-H_{\rm ref}}{\text{cations per formula unit}},\qquad h_A=\frac{e_A}{z_A}.$$

Thus $e_A$ is the error per cation and $h_A$ the error per $A$–O bond. A compound with $n_A$ cations of the same valence, of mean coordination $z'_A$, receives

$$H_{\rm corr}=H_{\rm raw}-\sum_A n_A z'_A h_A .$$

For a binary, $z'_A=z_A$ returns $H_{\rm ref}$, which fixes the minus sign.

**2. Where the cancellation comes from.** Let $R$ be the raw enthalpy of forming the compound from its binaries. The corrected binaries sit at their reference values, so subtracting them gives

$$R_{\rm corr}=R-\sum_A n_A(z'_A-z_A)h_A=R-\sum_A n_A e_A s_A,\qquad s_A=\frac{z'_A-z_A}{z_A}.$$

Conserved coordination means $s_A=0$ for every cation, and then $R_{\rm corr}=R$ whatever the size of the $h_A$. Conversely, if the shift is to vanish for arbitrary $h_A$, each $s_A$ must vanish. For particular $h_A$, a loss on one cation can also compensate a gain on another.

A composition-linear scheme removes a fixed $e_A$ per cation. It leaves $R$ unchanged even when coordination changes. The two schemes coincide at $s_A=0$, because both then remove $n_Ae_A$.

**3. Two models with conserved coordination.** The first is an ordered memory oxide, HfZrO₄, formed by HfO₂ + ZrO₂ → HfZrO₄. All its parameters are assumed:

- Hf and Zr have coordination 7 and 7, in the binaries and in the compound.
- HfO₂ has a raw enthalpy of −10.6 eV and a reference value of −11.7 eV.
- ZrO₂ has a raw enthalpy of −10.4 eV and a reference value of −11.4 eV.
- The raw reaction enthalpy is −0.02 eV.

These give $h_{\rm Hf}$ = 0.157 eV and $h_{\rm Zr}$ = 0.143 eV per bond.

The second is Mg₂SiO₄, formed by 2 MgO + SiO₂ → Mg₂SiO₄. Its parameters are also assumed: coordination 6 for Mg and 4 for Si on both sides, errors of 0.1 eV per Mg–O bond and 0.2 eV per Si–O bond, and a raw reaction enthalpy of −0.5 eV. The bond ledger reads $2z_{\rm Mg}+z_{\rm Si}$ = 16 before and after the reaction. Unequal stoichiometry does not disturb the cancellation, since each cation brings its own bonds.

| Quantity per formula unit | HfZrO₄ model | Mg₂SiO₄ model |
|---|---:|---:|
| Change in enthalpy from the elements / eV | −2.10 | −2.00 |
| Change in enthalpy from the binaries / eV | 0 | 0 |
| Raw reaction enthalpy per atom / meV | −3.33 | −71.4 |

The first row shows that a correction can be large without touching the second.

**4. How many parameters really matter.** Every $H$, $R$ and $e_A$ is an energy; $n_A$, $z_A$ and $z'_A$ are numbers. For $R\ne0$, division by $|R|$ leaves

$$\frac{R_{\rm corr}}{|R|}=\sigma-\sum_A\Pi_A s_A,\qquad \Pi_A=\frac{n_Ae_A}{|R|},\quad \sigma=\frac{R}{|R|}.$$

Here $\Pi_A$ measures how large the binary error is beside the reaction enthalpy, and $s_A$ measures the coordination change. They enter as a product. A large $\Pi_A$ therefore does no harm at $s_A=0$, but it magnifies a small departure from it.

At fixed $e_A$, one bond gained per cation shifts the reaction by $-n_Ae_A/z_A$. This falls as $1/z_A$: the same cation error is spread over more bonds.

**5. Small shift, large shift, and the crossover.** Write $S=-\sum_A n_Ae_As_A$. For $|S|\ll|R|$ the useful form is

$$R_{\rm corr}=R\left(1+\frac{S}{R}\right),$$

so the raw result leads and $S/R$ is its relative correction. For $|S|\gg|R|$ it is

$$R_{\rm corr}=S\left(1+\frac{R}{S}\right),$$

and bond counting sets the answer. The crossover is $|S|=|R|$. There the reaction enthalpy doubles if the signs agree and vanishes if they differ.

Let one cation species change coordination while $R$ is held fixed. The sign change then lies at $s_A=\sigma/\Pi_A$:

| Quantity | Hf in HfZrO₄ | Mg in Mg₂SiO₄ |
|---|---:|---:|
| $\Pi_A$ | 55.0 | 2.40 |
| $s_A$ at the sign change | −0.0182 | −0.417 |
| Bonds lost per formula unit | 0.127 | 5.00 |

The Mg₂SiO₄ model must lose 5.00 of its 12 Mg–O bonds before the reaction enthalpy changes sign. The HfZrO₄ model gets there with a mean loss of 0.127 bonds per Hf.

**6. The same composition in another structure.** Give a second HfZrO₄ structure an assumed coordination of 8 for both cations. Relative to the first structure its enthalpy moves by $-(h_{\rm Hf}+h_{\rm Zr})$ = −0.300 eV per formula unit. If its raw enthalpy lies higher by a gap $g$, the corrected gap is $g-h_{\rm Hf}-h_{\rm Zr}$. The order reverses for $0<g<h_{\rm Hf}+h_{\rm Zr}$. A composition-linear correction leaves $g$ alone.

**7. Why the hull keeps its shape, and where it does not.** Let $c_A$ be the number of cations $A$ per atom. For oxides that all conserve valence and coordination, the correction per atom is $-\sum_Ac_Ae_A$, linear in composition. If a phase decomposes into phases $j$ with atomic weights $w_j$, conservation of atoms gives $c_A=\sum_jw_jc_{A,j}$. The corrections on the two sides are then equal, and the distance from the tie line or tie plane is unchanged.

An elemental metal has no metal–oxygen bonds, so its correction is zero rather than $-e_A$. Reactions that release a metal therefore do shift. Take

HfZrO₄ → Hf + ZrO₂ + O₂.

Let $\Delta\mu_{\rm O}$ be the oxygen chemical potential per atom relative to half an O₂ molecule in its reference state. At equilibrium

$$2\Delta\mu_{\rm O}=H({\rm HfZrO_4})-H({\rm ZrO_2})+g_T,$$

where $g_T$ collects thermal terms of the condensed phases, taken as the same in the raw and corrected calculations. The bracket of Zr corrections cancels and

$$\Delta\mu_{\rm O}^{\rm corr}-\Delta\mu_{\rm O}^{\rm raw}=-\frac{e_{\rm Hf}}2,$$

which is −0.550 eV in the model. For ideal-gas O₂ the equilibrium pressures obey

$$\frac{p_{\rm corr}}{p_{\rm raw}}=\exp\left(-\frac{e_{\rm Hf}}{k_{\rm B}T}\right).$$

At 1000 K the ratio is 2.86 × 10⁻⁶. For $k_{\rm B}T\gg e_{\rm Hf}$ the formula tends to $1-e_{\rm Hf}/(k_{\rm B}T)$; for $k_{\rm B}T\ll e_{\rm Hf}$ it is exponentially small. The formal crossover $k_{\rm B}T=e_{\rm Hf}$ lies at 1.28 × 10⁴ K.

**8. "Conserved" refers to one counting rule.** Suppose the true coordination is conserved, but the count for the binary includes $k$ extra neighbours per cation that the count for the compound omits. Then $h_A=e_A/(z_A+k)$, and a spurious shift appears:

$$\delta R=n_Ae_A\left(1-\frac{z_A}{z_A+k}\right)=n_Ae_A\frac{k}{z_A+k}.$$

Its two limits are

$$\delta R\simeq n_Ae_A\left(\frac{k}{z_A}-\frac{k^2}{z_A^2}\right)\quad(k\ll z_A),$$

$$\delta R\simeq n_Ae_A\left(1-\frac{z_A}{k}\right)\quad(k\gg z_A),$$

with half of $n_Ae_A$ reached at $k=z_A$. One extra neighbour of Hf in the HfO₂ count adds 0.138 eV and turns the model's reaction enthalpy positive. A mean excess of 0.130 neighbours suffices to bring it to zero. If the same excess enters both counts, the shift cancels again.

**9. A per-bond number may contain an error that is not per bond.** Let the raw enthalpy contain an error $\delta$ per oxygen atom, from the O₂ reference, and an error $b_A$ per bond that does not depend on coordination. Charge balance with O²⁻ assigns $q/2$ oxygen atoms to each cation, so

$$e_A=z_Ab_A+\frac{q\delta}{2},\qquad h_A=b_A+\frac{q\delta}{2z_A}.$$

In a compound the error per cation is $z'_Ab_A+q\delta/2$. Subtracting what each scheme removes leaves

$$\text{per-bond scheme: }-\frac{q\delta}{2}s_A,\qquad \text{composition-linear scheme: }z_Ab_As_A.$$

Both residuals vanish at $s_A=0$, where the split need not be known. Away from it, the per-bond scheme has the smaller residual when $|q\delta/2|<|z_Ab_A|$. For positive $\delta$ and $b_A$ at fixed $e_A$, the crossover is $\delta=e_A/q$, or 0.275 eV for Hf with $q=4$.

With an assumed $\delta$ of 0.4 eV, the Hf model lies on the oxygen-dominated side. Raising its coordination to 8 leaves −0.114 eV per Hf in the per-bond scheme and 0.0429 eV in the composition-linear one.

**10. Reference uncertainties cancel along with the references.** Let each binary reference enthalpy per cation have an independent standard uncertainty $u_A$, and treat the raw values as fixed. The reference enters $R_{\rm corr}$ twice: through the correction, with factor $n_A(1+s_A)$, and through the binary subtracted, with factor $-n_A$. The sum is $n_As_A$, hence

$$u(R_{\rm corr})=\sqrt{\sum_A(n_Au_As_A)^2}.$$

For a common $s_A=s$ and $U=\sqrt{\sum_A(n_Au_A)^2}$, this is $|s|U$. Treating the corrected compound and binaries as independent would instead give $U\sqrt{(1+s)^2+1}$. The squares differ by $2(1+s)U^2$, so the independent estimate is too large for every $s>-1$. Near conserved coordination it tends to $\sqrt2\,U(1+s/2)$ rather than zero; for large positive $s$ the ratio of the correct to the independent estimate tends to $1-1/s$.

With an assumed $u_A$ of 0.03 eV for both binaries of the HfZrO₄ model, the independent estimate at $s=0$ is 0.0600 eV, larger than $|R|$. The reference uncertainty that actually reaches $R_{\rm corr}$ is zero.